# Newton relaxation of a strained film's normal lattice vector

## Definitions and conventions

The reference state is the stress-free crystal. Orthonormal film axes are $e_1,e_2$ in the film plane and $e_3=N$, the reference normal. Repeated indices are summed; capital indices refer to reference directions, lower-case ones to deformed directions. The film is homogeneous and hyperelastic, with energy $W(F)$ per reference volume.

A coherent substrate prescribes the two in-plane lattice vectors, hence $Fe_1$ and $Fe_2$, and keeps them in the $e_1,e_2$ plane. What remains is $a=FN$:

$$F=F_p+a\otimes N,\qquad F_pN=0 .\tag{1}$$

Let $d$ be the reference layer spacing and $C=C_\parallel+dN$ a lattice vector joining neighbouring planes. The normal lattice vector, which need not be perpendicular to the film, is

$$c=FC=F_pC_\parallel+d\,a . \tag{2}$$

Thus $\delta c=d\,\delta a$, and relaxing $a$ or $c$ is the same problem. The prescribed vectors also fix the rotation of the crystal, so the three components of $a$ contain no rigid-body mode. We require $a_3>0$ to exclude a reflected crystal.

With the first Piola stress $P_{iJ}=\partial W/\partial F_{iJ}$, the nominal traction is $T=PN$, a force per reference area. The Cauchy traction is $T/j$, where $j=|Fe_1\times Fe_2|$ is the area ratio. Since $j$ depends on the prescribed vectors alone, it stays constant during relaxation and does not affect the convergence order. In a homogeneous film without body forces, a free surface requires $T=0$, and this then holds on every parallel plane.

## Traction and incremental acoustic tensor

At fixed $F_p$, $\delta F_{iJ}=\delta a_iN_J$. Therefore

$$\delta W=P_{iJ}N_J\,\delta a_i=T_i\,\delta a_i,\qquad T_i=\frac{\partial W}{\partial a_i}.$$

A second variation gives $\delta T_i=Q_{ik}\delta a_k$, with

$$Q_{ik}=N_JN_L\frac{\partial^2W}{\partial F_{iJ}\partial F_{kL}} .\tag{3}$$

This is the incremental acoustic tensor for direction $N$. It is symmetric because it is a Hessian. The Newton step sets the linearized traction to zero:

$$Q\delta=-T,\qquad a\leftarrow a+\delta .\tag{4}$$

At a solution, positive definite $Q$ means a strict local energy minimum with respect to $a$. It does not exclude instabilities that vary from cell to cell.

### Separating the initial stress

Objectivity lets us write $W(F)=\hat W(E)$ with $E=(F^{\mathsf T}F-I)/2$. Let $S=\partial\hat W/\partial E$ and $\mathbb C=\partial S/\partial E$. Then $P=FS$. The minor symmetry of $\mathbb C$ gives $\delta S_{IJ}=\mathbb C_{IJKL}F_{kK}\delta F_{kL}$, so

$$\delta P_{iJ}=\delta F_{iL}S_{LJ}+F_{iI}\mathbb C_{IJKL}F_{kK}\delta F_{kL}.$$

Insert $\delta F_{kL}=\delta a_kN_L$ and contract with $N_J$:

$$Q_{ik}=F_{iI}F_{kK}\mathbb C_{I3K3}+S_{33}\delta_{ik}. \tag{5}$$

To find $S_{33}$, set $v=SN$. Since $T=FSN$, we have $T=Fv=F_pv+a\,v_3$. The vector $F_pv$ lies in the film plane, so the third component gives $T_3=a_3v_3$ and

$$S_{33}=T_3/a_3. \tag{6}$$

The initial-stress term vanishes at the relaxed state even though the in-plane stress does not.

## Evaluation for an fcc crystal

The worked example uses a second-moment tight-binding energy per atom,

$$\mathcal E=\sum_R\phi(r)-\sqrt\rho,\qquad \rho=\sum_R\psi(r),$$

$$\phi=A e^{-k_p(r-r_0)},\qquad \psi=\xi^2e^{-k_q(r-r_0)}.$$

Here $k_p=p/r_0$, $k_q=2q/r_0$, and $r_0$ is the reference nearest-neighbour distance. The sum runs over the 78 bonds of the first five reference shells. This list is kept fixed, so no bond enters or leaves during an iteration and $W$ stays smooth while all bond lengths are nonzero. With one atom per cell there are no internal shifts.

For a reference bond $R$, set $s=N\cdot R$, $r=|F_pR+sa|$ and $u=(F_pR+sa)/r$. Then

$$\frac{\partial r}{\partial a_i}=su_i,\qquad
\frac{\partial u_i}{\partial a_k}=\frac{s}{r}(\delta_{ik}-u_iu_k).$$

Define

$$f=-k_p\phi+\frac{k_q\psi}{2\sqrt\rho},\qquad
h=k_p^2\phi-\frac{k_q^2\psi}{2\sqrt\rho},\qquad
g_i=\frac{\partial\rho}{\partial a_i}=-k_q\sum_R s\psi u_i .$$

The function $h$ is the derivative of $f$ with respect to $r$ at fixed $\rho$. With $\Omega$ the reference atomic volume, $W=\mathcal E/\Omega$ and

$$\Omega T_i=\sum_R s f u_i .\tag{7}$$

Differentiating (7) also changes $\rho$. That part is $-g_k/(4\rho^{3/2})$ times $\sum_R sk_q\psi u_i=-g_i$, so the two minus signs cancel:

$$\Omega Q_{ik}=\sum_Rs^2\left[h\,u_iu_k+\frac fr(\delta_{ik}-u_iu_k)\right]+\frac{g_ig_k}{4\rho^{3/2}}. \tag{8}$$

Omitting the last term would neglect the change of the many-body bond forces with $\rho$.

## Why the traction converges quadratically

Suppose that in a ball around the start $Q$ has Lipschitz constant $L$ and $\|Q^{-1}\|\le M$. Since $T+Q\delta=0$,

$$T(a+\delta)=\int_0^1[Q(a+\tau\delta)-Q(a)]\delta\,d\tau .$$

The integrand is at most $L\tau|\delta|^2$ in norm, and $|\delta|\le M|T|$. With a superscript counting iterates,

$$|T^{(n+1)}|\le\kappa|T^{(n)}|^2,\qquad \kappa=\tfrac12LM^2. \tag{9}$$

Let $\theta=\kappa|T^{(0)}|<1$. Repeated use of (9) gives $\kappa|T^{(n)}|\le\theta^{2^n}$. Because $2^n-1\ge n$, also $|T^{(n)}|\le|T^{(0)}|\theta^n$, and the total path is no longer than $M|T^{(0)}|/(1-\theta)$. If the ball has at least this radius, the iterates stay inside it and converge to a root of $T$.

For smooth $W$ the leading new residual is

$$T(a+\delta)=\tfrac12DQ[\delta]\delta+O(|\delta|^3), \tag{10}$$

where $DQ[\delta]$ is the directional derivative of $Q$. The ratio $|T^{(n+1)}|/|T^{(n)}|^2$ depends on the direction of the traction; (9) bounds it but does not make it constant.

Two altered schemes behave differently. If the initial-stress term is dropped, the step solves $(Q-T_3I/a_3)\tilde\delta=-T$. Hence

$$T(a+\tilde\delta)=\frac{T_3}{a_3}\tilde\delta+\tfrac12DQ[\tilde\delta]\tilde\delta+O(|\tilde\delta|^3).$$

Both leading terms are quadratic in $T$, so the order survives although the tensor is incomplete. Quadratic convergence therefore does not certify that $Q$ is the full derivative.

If $Q$ is instead frozen at its unstrained value $Q_0$, then near the solution

$$T^{(n+1)}=(I-Q_*Q_0^{-1})T^{(n)}+O(|T^{(n)}|^2), \tag{11}$$

where $Q_*$ belongs to the relaxed state. This is linear convergence whenever the matrix has spectral radius between zero and one.

## Algorithm

The plain step has $T\cdot\delta=-\sum_\alpha(v_\alpha\cdot T)^2/\lambda_\alpha$, where $\lambda_\alpha,v_\alpha$ are the eigenpairs of $Q$. A negative eigenvalue can make this positive, so that the step points uphill. Absolute eigenvalues with a positive floor restore descent.

```
input: Fp, reference bonds, start a, traction tolerance
repeat up to an iteration limit:
    compute W, T, Q from (7) and (8)
    if |T| < tolerance: return a, c, Q
    Q = V diag(lambda) V^T
    step = -V diag(1/max(|lambda|, floor)) V^T T
    shorten step if |step| > 0.1
    t = 1
    while W(a+t*step) > W + 1e-4*t*(T.step)
                          + 1e-12*|W|:
        t = t/2
    a = a + t*step
report failure to converge
```

The example uses a floor of 1 GPa. Near a minimum whose eigenvalues exceed the floor, the step is the Newton step. The full length is then accepted, because

$$W(a+\delta)-W(a)=T\cdot\delta+\tfrac12\delta\cdot Q\delta+O(|\delta|^3)
=\tfrac12T\cdot\delta+O(|\delta|^3),$$

which lies below the required $10^{-4}T\cdot\delta$ for small $\delta$. The safeguard therefore keeps the quadratic order. The last term in the acceptance test allows for rounding in $W$.

One evaluation costs two exponentials per bond, here 156, plus sums linear in the number of bonds. The $3\times3$ eigenproblem has fixed cost, and each backtracking trial adds an energy evaluation. Storage is also linear in the number of bonds.

The stopping error follows from $|a-a_*|\approx|Q_*^{-1}T|\le|T|/\lambda_{\min}$. A tolerance on $T$ thus gives a tolerance on $c$ after multiplication by $d$.

## Small misfit and the role of orientation

For equal biaxial misfit $m$, $F_p=(1+m)(I-N\otimes N)$. Linearizing $T=0$ about the unstrained crystal gives

$$(Q_0)_{ik}(a-N)_k=-m(C_{i311}+C_{i322}).$$

A uniform dilation of a cubic crystal produces hydrostatic stress, so $C_{i3kk}=(C_{11}+2C_{12})N_i$. Also $C_{i333}=(Q_0N)_i$. Subtracting this from the trace leaves the two in-plane terms, and

$$a=(1+m)N-m(C_{11}+2C_{12})Q_0^{-1}N+O(m^2). \tag{12}$$

Shear appears at first order when $N$ is not an eigenvector of $Q_0$. For a (001) film, $Q_0N=C_{11}N$, and (12) reduces to $a_3=1-2mC_{12}/C_{11}$ without shear. For an isotropic solid with Poisson ratio $\nu$ it becomes $a_3=1-2m\nu/(1-\nu)$: in-plane compression expands the normal spacing when $\nu>0$.

## Worked example: a compressed (113) film

Take a copper-like film with lattice parameter 0.3615 nm, cohesive energy 3.5 eV, $p=11$, $q=2.3$ and $m=-0.025$. These numbers define the model and are only meant to resemble copper; the misfit is roughly that of copper on nickel. The axes are $e_1\parallel[1\,\bar1\,0]$, $e_2\parallel[3\,3\,\bar2]$ and $N\parallel[1\,1\,3]$.

The cohesive energy and zero pressure at the reference lattice parameter are two linear equations for $A$ and $\xi$:

$$A\sum_R e_p-\xi\sqrt{\textstyle\sum_R e_q}=-3.5\ {\rm eV},\qquad
Ak_p\sum_R Re_p=\frac{\xi k_q\sum_R Re_q}{2\sqrt{\sum_R e_q}},$$

with $e_{p,q}=\exp[-k_{p,q}(R-r_0)]$ and $R$ the bond length. They give $A=0.0849$ eV and $\xi=1.213$ eV. Cubic symmetry makes zero pressure equivalent to zero stress. The model then has $C_{11},C_{12},C_{44}=176.2,124.5,82.0$ GPa.

### Linear estimate and finite relaxation

Reflection in the plane normal to $e_1$ leaves this problem unchanged, so from a symmetric start $a_1=0$. The remaining block of $Q_0$ has $Q_{22}=56.92$, $Q_{33}=211.44$ and $Q_{23}=31.47$ GPa. With one more digit kept, its determinant is $56.916\times211.440-31.469^2\approx11044$ GPa$^2$, hence

$$Q_0^{-1}N=\frac{(-31.47,\,56.92)}{11044}\ {\rm GPa}^{-1}.$$

With $C_{11}+2C_{12}=425.2$ GPa, (12) gives

$$a_2=-0.0303,\qquad a_3=0.975+0.0548=1.0298.$$

The finite-strain solution is $a_2=-0.02388$ and $a_3=1.03001$. These digits belong to the five-shell model. Refitting $A$ and $\xi$ with seven or nine shells moves $a_2$ by up to $1.4\times10^{-4}$, $a_3$ by up to $5\times10^{-5}$ and the in-plane stresses by about 0.01 GPa; four shells give $a_2=-0.0226$. Linear elasticity predicts the normal expansion $a_3-1$ to within one percent but overestimates the shear by 27 percent, relative to the finite-strain value. In a separate test of (12), halving the misfit from $10^{-3}$ to $5\times10^{-4}$ reduced the vector error by a factor 4.02, as a quadratic remainder requires.

Choose $C$ along $[1\,1\,0]$, with half the face-diagonal length. For $d=0.10900$ nm, equation (2) gives

$$c_2=0.225436+0.108996(-0.023878)=0.22283\ {\rm nm},$$
$$c_3=0.10900\times1.03001=0.11227\ {\rm nm}.$$

The relaxed eigenvalues of $Q$ are 58.1, 66.7 and 196.8 GPa, so this is a strict minimum in $a$. A derivative-free minimization of the same energy, started at $a=N$, reached the same vector within $2\times10^{-6}$.

### Reading the convergence

Starting from $a=N$, full steps give these traction norms in GPa. They were calculated with 220 digits, because double precision would hide the later residuals.

| $n$ | Full $Q$ | No initial-stress term |
|---|---|---|
| 0 | 5.943 | 5.943 |
| 1 | 0.5238 | 0.6547 |
| 2 | $6.304\times10^{-3}$ | $1.122\times10^{-2}$ |
| 3 | $9.492\times10^{-7}$ | $3.535\times10^{-6}$ |
| 4 | $2.154\times10^{-14}$ | $3.562\times10^{-13}$ |
| 5 | $1.109\times10^{-29}$ | $3.637\times10^{-27}$ |
| 6 | $2.937\times10^{-60}$ | $3.801\times10^{-55}$ |

For the full tensor, $|T^{(n+1)}|/|T^{(n)}|^2$ settles at 0.0239 GPa$^{-1}$. The order estimated from the last three norms,

$$\frac{\ln(|T^{(6)}|/|T^{(5)}|)}{\ln(|T^{(5)}|/|T^{(4)}|)},$$

is 2.0000, and 1.9999 without the initial-stress term. The latter scheme ends with the larger ratio, $3.801\times10^{-55}/(3.637\times10^{-27})^2=0.0287$ GPa$^{-1}$. For the step from $n=4$ to $n=5$, the leading term in (10) agrees with the actual traction to a relative $3\times10^{-16}$.

The splitting needs a test of its own, since the order cannot detect its loss. At $a=(0.02,-0.015,1.03)$, with in-plane rows $(0.97,0.012)$ and $(0.004,1.015)$ in $F_p$, the initial-stress term is 3.51 GPa. Equation (5), with $\mathbb C$ obtained from energy differences, reproduces $Q$ with an error of $4\times10^{-6}$ relative to the norm of $Q$.

With $Q_0$ frozen, 13 steps are needed to bring $|T|$ below $10^{-6}$ GPa, against three with updated $Q$. The relaxed block is $Q_{22}=70.71$, $Q_{33}=192.79$, $Q_{23}=22.61$ GPa. The eigenvalues of $Q_*Q_0^{-1}$ in this block are 1.315 and 0.903, so those of the matrix in (11) are $-0.315$ and $0.097$. The observed final reduction factor is 0.315; the negative sign means that the slowest component alternates in direction.

### Stress and stored energy

The in-plane Cauchy stresses are $\sigma_{11}=-4.83$ and $\sigma_{22}=-5.55$ GPa. Since $T=0$, the change of relaxed $a$ does no work as $m$ varies:

$$\frac{dW_{\rm rel}}{dm}=P_{11}+P_{22}+T\cdot\frac{da}{dm}=P_{11}+P_{22}.$$

Here $P=J\sigma F^{-\mathsf T}$ and $J=(1+m)^2a_3$. Because $\sigma e_3=0$, this gives $P_{11}+P_{22}=(1+m)a_3(\sigma_{11}+\sigma_{22})=-10.42$ GPa. If the derivative were linear in $m$, the stored energy would be $\frac12(0.025)(10.42)=0.130$ GPa, or 9.6 meV per atom. The calculated 9.06 meV is smaller, so in this model the derivative grows faster than linearly on the way to this compression.

## Failure modes

**Loss of convexity.** With the in-plane vectors held at their example values, starts $a=(0,0,a_3)$ were scanned upward from 1 in steps of 0.005. The plain step first points uphill at $a_3=1.310$. From there the safeguarded algorithm reached the same minimum in seven steps. This is one successful start, not a proof of global convergence: descent can end in another local minimum.

**A soft relaxed state.** As $\lambda_{\min}\to0$ at the solution, $M$ in (9) diverges and the guaranteed quadratic region shrinks. A small traction then no longer implies a small error in $c$.

**A changing neighbour list.** An abrupt cutoff makes $W$ jump when a bond crosses it, which invalidates the Taylor expansion. Either keep the reference list or use an energy that goes smoothly to zero at the cutoff.

**Internal shifts.** For several atoms per cell, let $w$ denote the internal coordinates, relaxed so that $W_w=0$. Differentiation gives $\delta w=-W_{ww}^{-1}W_{wa}\delta a$. The Newton matrix must therefore be $W_{aa}-W_{aw}W_{ww}^{-1}W_{wa}$, not $W_{aa}$ alone.

**Free surfaces.** The homogeneous calculation omits their relaxation. A free slab of 80 layers, with the same in-plane vectors and every layer moving separately, was started from the unrelaxed spacing. Its middle lattice vector agrees with $c$ to $3\times10^{-13}$ nm, while its outermost spacing is 3.5 percent below $c_3$. The total thickness differs from the homogeneous value $79c_3$ by $-0.0086$ nm, or $-0.0043$ nm per surface, since inversion makes the two surfaces equivalent.

## Comparison with a real copper film

Measured elastic constants of copper are roughly 170, 120 and 75 GPa at room temperature and about 176, 125 and 82 GPa near 0 K. The static model should be compared with the second set, which it matches closely; a film at room temperature is softer. The assumption most at risk is coherence: a stress near 5 GPa is far above what thick copper films normally carry. A dislocation crossing a film of thickness $h$ on a plane inclined by $\varphi$ has length $h/\sin\varphi$. Its advance gains energy $\tau bh/\sin\varphi$ per unit length of interface line, where $\tau$ is the resolved shear stress and $b$ the Burgers length. The new line costs roughly $Gb^2/2$. For the slip system that gives the smallest thickness,

$$h\approx\frac{Gb\sin\varphi}{2\tau}
=\frac{44.6\times0.256\times0.492}{2\times2.06}\approx1.4\ {\rm nm},$$

about 12 layers, counting perfect dislocations only. This is a scale, not a precise critical thickness. In so thin a film the line energy is smaller than $Gb^2/2$. With $Gb^2(1-\nu\cos^2\beta)[\ln(h/b)+1]/[4\pi(1-\nu)]$, $\nu=0.34$ and $\beta$ the angle between Burgers vector and line, the same balance gives about 0.5 nm, where continuum elasticity is itself marginal. Complete relief would remove the stress and return $c_3$ to 0.1090 nm, a change of 3 percent. At 1.4 nm, the model's relaxation of one free surface reduces the film thickness by about 0.3 percent. This is a model value, not one fitted to surface data, and it depends on strain: at zero misfit the outermost spacing contracts by 6.4 rather than 3.5 percent. Heating by 300 K with a rough differential expansion of $4\times10^{-6}$ K$^{-1}$ changes the misfit to $-0.0262$, which at fixed stiffness adds about 0.3 GPa of compression and raises $c_3$ by $1.6\times10^{-4}$ nm. Copper's own expansion, roughly $1.7\times10^{-5}$ K$^{-1}$, adds about 0.5 percent to the spacing. Thermal softening is not included and is as large as the misfit effect: between 0 and 300 K the measured constants lower the biaxial stiffness of this orientation by about 7 percent, or roughly 0.35 GPa of stress, so the net compression changes little and may fall. Substrate compliance and the chemistry of the interface are also left out.

## Numbers as computed

```
lattice parameter 0.3615 nm, cohesive energy 3.5 eV
decay p, q = 11.0, 2.3; in-plane misfit -0.025
fitted prefactors: repulsion 0.08489 eV, hopping 1.2127 eV
C11, C12, C44 = 176.21, 124.50, 81.95 GPa
unstrained Q 11,22,33,23 (GPa): 71.750 56.916 211.440 31.469
relaxed Q 11,22,33,23 (GPa): 58.078 70.713 192.789 22.605
relaxed Q eigenvalues (GPa): 58.078 66.662 196.840
starting traction T2, T3 = 0.93947, -5.86822 GPa
first Newton step in a2, a3 = -0.023909, 0.027347
relaxed a2, a3 = -0.02387816, 1.03000765
linear-elastic a2, a3 = -0.03028920, 1.02978236
reference layer spacing 0.1089964 nm
starting c (nm): 0.0000000 0.2254358 0.1089964
relaxed c2, c3 (nm): 0.2228331 0.1122671
in-plane Cauchy stress 11, 22 = -4.8306, -5.5470 GPa
stored energy 9.056 meV/atom
n, |T| full Q (GPa), |T| without initial-stress term (GPa)
0 5.9429 5.9429
1 0.5238 0.65469
2 0.0063039 0.011218
3 9.4924e-7 3.5353e-6
4 2.1536e-14 3.5619e-13
5 1.1085e-29 3.6371e-27
6 2.9367e-60 3.8006e-55
|T_next|/|T|^2, full Q (1/GPa): 0.01483 0.02298 0.02389 0.0239 0.0239 0.0239
observed orders: full 2.0000, reduced 1.9999
leading-error relative deviation 2.88e-16
generic state: initial-stress term 3.5096 GPa
generic state: splitting relative error 3.79e-06
frozen Q: 13 steps to |T| < 1e-6 GPa
frozen Q: last ratio 0.31508, spectral radius 0.31508
uphill plain step first found at a3 = 1.310
safeguarded run: 7 steps, distance 3.43e-16
linear-limit error ratio on halving misfit 4.0169
slab: 80 layers, middle c deviation 3.48e-13 nm
slab: top spacing change -3.542 percent
slab: total excess thickness, two surfaces -0.008589 nm
slip: stress 2.0587 GPa, modulus 44.553 GPa
slip: Burgers length 0.25562 nm, sin(phi) 0.49237
rough dislocation thickness scale 1.362 nm
heating 300 K, differential expansion 4.0e-06 1/K
heated misfit -0.02620, c3 change 1.620e-04 nm
heated stress change 11, 22 = -0.2905, -0.2925 GPa
```
